# Does stress cancel the driving force in silicon nanowire oxidation?

**The argument under review.** A silicon nanowire is heated in dry oxygen. Its core shrinks quickly at first, then so slowly that the radius seems to have reached a final value. The manuscript explains this as follows. Silicon expands when it becomes SiO$_2$, so the oxide shell presses on the interface with a few GPa. The reaction must do work against this pressure. Since the reaction has stopped, the work must have used up its free energy, and the final radius marks the balance of the two.

The expansion and the work against pressure are real, and I accept a pressure of a few GPa for the sake of the argument. The inference from "very slow" to "balanced" needs a number that the manuscript does not supply: the pressure at which the balance would occur. It also needs an account of how the rate behaves on the way there. I take these in turn, and then ask whether a slowing of the observed kind can arise with the free energy largely intact.

**1. What pressure would balance the reaction?**

Consider Si + O$_2$ → SiO$_2$ at temperature $T$. Define the affinity $A$ as the free energy released per SiO$_2$ formed, positive when oxidation is favoured:

$$A=\mu_{\rm O_2}+G_{\rm s}-G_{\rm o}.$$

Here $G_{\rm s}$ and $G_{\rm o}$ are the Gibbs energies per Si atom and per SiO$_2$. The oxygen keeps the chemical potential set by the furnace; the oxide squeezes the solids, not the gas. Let $\Omega_{\rm s}$ and $\Omega_{\rm o}$ be the two solid volumes at zero pressure, and $\Delta\Omega=\Omega_{\rm o}-\Omega_{\rm s}$. Since $dG/dP=V$ at fixed $T$,

$$A(P)=A_0-\int_0^P\left[V_{\rm o}(P')-V_{\rm s}(P')\right]dP'\approx A_0-P\,\Delta\Omega .$$

The last form treats the volumes as constant. It also has a mechanical reading, which applies when $P$ is the compressive normal traction at an interface. Let $N$ atoms react on an area $S$. The silicon vacates a thickness $N\Omega_{\rm s}/S$, but the product needs $N\Omega_{\rm o}/S$. The old oxide is therefore displaced by $N\Delta\Omega/S$ against a force $PS$, which costs $P\Delta\Omega$ per molecule, apart from elastic energy.

The linear estimate of the balancing pressure is $P^*=A_0/\Delta\Omega$. Rough values at 1100 K and 1 bar of oxygen are $A_0=7$ eV, $\Omega_{\rm s}=0.020$ nm$^3$ and $\Omega_{\rm o}=0.045$ nm$^3$. With 1 eV/nm$^3$ = 0.160 GPa,

$$P^*=\frac{7.0\ \text{eV}}{0.025\ \text{nm}^3}=280\ \text{eV/nm}^3\approx 45\ \text{GPa}.$$

An error of 0.5 eV in $A_0$ would move this by about 3 GPa.

The authors may object that volumes are not constant up to 45 GPa. They are not, and $P^*$ is a scale rather than a predicted stopping pressure. A firmer statement is available for hydrostatic pressure on both solids. The oxide's volume does not increase under compression, so $G_{\rm o}(P)\le G_{\rm o}(0)+P\Omega_{\rm o}$. The silicon's volume is positive, so $G_{\rm s}(P)\ge G_{\rm s}(0)$, whatever phase it adopts. Inserting both inequalities in the definition of $A$ gives

$$A(P)\ge A_0-P\,\Omega_{\rm o}.$$

Balance is thus impossible below $A_0/\Omega_{\rm o}\approx 25$ GPa. This is a lower bound, not an estimate of where balance occurs.

For an illustration of the correction, let each volume follow $V=V_0(1+4P/K)^{-1/4}$, with bulk moduli $K$ of 100 GPa for silicon and 40 GPa for the oxide. The balancing pressure rises to 71 GPa. The reason is visible in the initial slope of the volume difference,

$$-\frac{\Omega_{\rm o}}{K_{\rm o}}+\frac{\Omega_{\rm s}}{K_{\rm s}}<0:$$

the oxide is both larger and softer, so the mismatch shrinks under load. If silicon is also made to contract by 20% at 11 GPa, the result is 59 GPa. These extrapolations are crude, but both lie above the bound, as they must.

**2. How does the rate depend on the remaining affinity?**

The manuscript reads the slowing as a sign that the affinity is running out. To see how a declining affinity affects the rate, take a chain of reversible steps from state 0 to state $n$, one oxygen molecule passing per event. In steady state every step carries the same net flux,

$$J=k_i^+x_i-k_i^-x_{i+1},\qquad \frac{k_i^+}{k_i^-}=e^{-(G_{i+1}-G_i)/k_BT},$$

where $x_i$ is the activity of state $i$, $G_i$ its standard free energy, and the ratio is fixed by detailed balance. Write $x_i=y_ie^{-G_i/k_BT}$. Detailed balance makes the two prefactors equal:

$$k_i^+e^{-G_i/k_BT}=k_i^-e^{-G_{i+1}/k_BT}\equiv g_i .$$

Hence $J=g_i(y_i-y_{i+1})$, or $J/g_i=y_i-y_{i+1}$. Summing over the steps cancels the intermediate $y_i$:

$$J\sum_i\frac1{g_i}=y_0-y_n .$$

With unit activities at the two ends, $y_0=e^{G_0/k_BT}$ and $y_n=e^{G_n/k_BT}$. Since $A=G_0-G_n$,

$$J=\frac{e^{G_0/k_BT}}{\sum_i1/g_i}\left(1-e^{-A/k_BT}\right)\equiv J_{\rm f}\left(1-e^{-A/k_BT}\right).$$

The barriers enter through the $g_i$, hence through the forward flux $J_{\rm f}$. They do not enter the bracket. Raising a barrier slows the reaction without moving its equilibrium; stress moves the equilibrium by changing $A$, here mainly through the work term.

The bracket is a very abrupt brake. At 1100 K, $k_BT=0.0948$ eV, so the linear law halves the rate when $A=k_BT\ln2$, which is

$$\frac{k_BT\ln 2}{\Delta\Omega}=0.61\ln2\approx0.42\ \text{GPa}$$

below $P^*$. To obtain a twentyfold slowing from the bracket alone, the pressure would have to sit within about 0.03 GPa of $P^*$. At 3 GPa the work term is 0.47 eV, about 6.5 eV remains, and the bracket differs from one by roughly $10^{-30}$.

A forward coefficient responds differently. If the transition state requires an extra volume $V_k$ against the normal pressure, then

$$f=\frac{k_{\rm r}(P)}{k_{\rm r}(0)}=e^{-PV_k/k_BT}.$$

For a rough $V_k=0.015$ nm$^3$ and $P=3$ GPa, $PV_k=0.28$ eV and $f=0.052$. The two energies, 0.47 eV and 0.28 eV, are of similar size. What differs is the quantity each is measured against: the work is compared with 7 eV, the barrier shift with 0.095 eV. That is the step missing from the manuscript.

**3. Can growth itself produce such a stress?**

A model should show that the slowing can occur with the affinity intact. Take a circular wire of initial radius $a_0$ without initial oxide, core radius $a$, outer radius $b$ and fixed length. The consumed silicon area becomes oxide enlarged by $\gamma=\Omega_{\rm o}/\Omega_{\rm s}=2.25$:

$$b^2-a^2=\gamma(a_0^2-a^2)\quad\Rightarrow\quad b^2=\gamma a_0^2-(\gamma-1)a^2 .$$

Let $s=-da/dt$. New oxide forms at thickness rate $\gamma s$, of which $s$ fills the vacated space, so the old oxide moves outward at $(\gamma-1)s$. For incompressible radial flow,

$$v(r)=\frac Cr,\qquad C=(\gamma-1)as .$$

The strain rates are $dv/dr=-C/r^2$ radially and $v/r=+C/r^2$ around the wire. Their difference is the shear rate $\dot g=2C/r^2$. The shear stress $\tau=(\sigma_{\theta\theta}-\sigma_{rr})/2$ is taken to follow a shear-thinning law,

$$\tau=\sigma_c\,\text{arsinh}\!\left(\frac{\eta_0\dot g}{\sigma_c}\right),$$

which becomes $\tau=\eta_0\dot g$ at low stress. Radial force balance reads $d\sigma_{rr}/dr=(\sigma_{\theta\theta}-\sigma_{rr})/r=2\tau/r$. The outer surface is free, $\sigma_{rr}(b)=0$, and the interface pressure is $P=-\sigma_{rr}(a)$. Integration gives

$$P=\int_a^b\frac{2\tau}{r}\,dr .$$

In the low-stress limit the integrand is $4\eta_0C/r^3$, so $P=2\eta_0C(1/a^2-1/b^2)$. In either regime $P\to0$ as $s\to0$. A purely viscous shell cannot hold a stationary interface under flow stress, so the manuscript's final state, at rest under steady load, does not exist in this description.

The flow also shows where the free energy goes. The dissipation per volume is $\sigma_{\theta\theta}C/r^2-\sigma_{rr}C/r^2=2\tau C/r^2$. Per unit length of wire,

$$\int_a^b\frac{2\tau C}{r^2}\,2\pi r\,dr=2\pi C\int_a^b\frac{2\tau}{r}\,dr=2\pi CP .$$

SiO$_2$ forms at $2\pi as/\Omega_{\rm s}$ per unit length. Dividing, the dissipation per molecule is $(C/as)\,\Omega_{\rm s}P=(\gamma-1)\Omega_{\rm s}P=P\Delta\Omega$. The work term is thus a running cost that each reaction event pays, not a store that accumulates until it equals $A_0$.

**4. Growth law and a closed form**

Oxygen crosses the shell by quasi-steady diffusion. With $j$ the flux density at the core, conservation gives $rD\,dc/dr=aj$. For constant $D$ and surface concentration $C^*$,

$$c(a)=C^*-\frac{ja}{D}\ln\frac ba .$$

The reaction consumes $j=k_{\rm r}[c(a)-C^*e^{-A/k_BT}]$, which vanishes at equilibrium. Substituting $c(a)$, collecting $j$, and using $s=\Omega_{\rm s}j$ and $k_{\rm r}=k_0f$,

$$s=\frac{s_0f\left(1-e^{-A/k_BT}\right)}{1+f\,a\ln(b/a)/L},\qquad s_0=\Omega_{\rm s}k_0C^*,\quad L=\frac D{k_0}.$$

Planar oxidation data fix both constants. The planar linear constant is $\Omega_{\rm o}k_0C^*$, and the parabolic constant is $2\Omega_{\rm o}DC^*$. With 5 nm/h and 2000 nm$^2$/h, $s_0=5/2.25=2.22$ nm/h and $L=2000/(2\times5)=200$ nm.

When $\eta_0\dot g\gg\sigma_c$ throughout the shell, the stress can be eliminated by hand. Then $\text{arsinh}\,z\approx\ln 2z$. Put $\lambda=\ln(b/a)$ and $Z=4\eta_0(\gamma-1)s/(a\sigma_c)$. The shear stress is $\sigma_c\ln Z$ at the core and $\sigma_c(\ln Z-2\lambda)$ at the surface, and it is linear in $\ln r$ between them. The integral is twice its mean times $\lambda$:

$$P\approx2\sigma_c\lambda(\ln Z-\lambda).$$

Neglect diffusion resistance and the reverse reaction, and let $m=2\sigma_cV_k/k_BT$. Then $\ln(s/s_0)=-m\lambda(\ln Z-\lambda)$. Writing $Z=Z_0s/s_0$, with $Z_0$ evaluated at $s_0$, and moving the term in $\ln(s/s_0)$ to the left,

$$\frac s{s_0}\approx\exp\left[-\frac{m\lambda(\ln Z_0-\lambda)}{1+m\lambda}\right].$$

The denominator is the feedback: slower growth generates less stress. The combination $\ln Z_0-\lambda=\ln[4\eta_0(\gamma-1)s_0/(b\sigma_c)]$ varies only through $b$, so in this regime the progressive slowing comes mainly from the growth of $\lambda$. The rate stays above zero at every $a>0$ for which the approximation holds.

**5. The numbers for one wire**

Take $a_0=15$ nm, $\eta_0=10^{16}$ Pa s and $\sigma_c=0.2$ GPa, with the values above. The full growth law gives core radii of 13.5, 11.9, 9.2 and 5.9 nm after 1, 3, 10 and 30 h. At 30 h, $b=21.5$ nm, so $\lambda=\ln(21.52/5.87)=1.30$, and the pressure is 3.05 GPa. The rate is 0.109 nm/h, or 0.049 of its initial value.

The closed form reproduces this. Here $m=0.395$, $m\lambda=0.514$ and $\ln Z_0=10.18$, so the exponent is $-0.514\times8.88/1.514=-3.01$ and $s/s_0=0.049$.

The flow costs 0.476 eV per SiO$_2$, and $7.0-0.476\approx6.5$ eV remains. The ratio of reverse to forward rate is $1.3\times10^{-30}$. Equivalently, with the rounded $A_0$, the oxygen pressure that would balance the reaction has risen from about $10^{-32}$ to $10^{-30}$ bar, while the furnace supplies 1 bar. An error of 0.5 eV in $A_0$ would change both balancing pressures by a factor of about 200, which does not affect the conclusion.

To separate the causes, set $V_k=0$ and keep every other parameter, including the reverse reaction with its full work term. The wire then reaches the same 5.9 nm core in 4.2 h instead of 30 h. With pressure-independent diffusion, removing the barrier shift removes the retardation; keeping the loss of affinity does not restore it.

The model does not produce a true plateau. The core loses 0.11 nm between 30 and 31 h, which could pass for arrest in a short observation, but it loses 3.3 nm between 10 and 30 h. A flatter experimental curve could come from a stronger kinetic effect than assumed here. A hundredfold reduction of the reaction coefficient, for example, takes 4.7 GPa with this $V_k$, still far below both the 45 GPa linear estimate and the 25 GPa hydrostatic bound.

**6. Relation to real wires**

The temperature, radius and planar constants are rough values in the range of dry thermal oxidation of silicon nanostructures. The viscosity, $\sigma_c$ and $V_k$ are much less certain, and the radius at a given time should not be read as a prediction. Real wires have facets, and dry oxides thinner than a few tens of nanometres grow faster than the linear-parabolic law. The shell here is only about 16 nm thick at 30 h, so it stays in that range throughout. Neither effect is included in the computed radii. Real diffusion also depends on pressure. A trial activation volume of 0.060 nm$^3$ for diffusion changes the 30 h core radius by only 0.05 nm in this model, but only because $V_k$ has already slowed the reaction. With $V_k=0$ the same diffusion volume by itself cuts the rate at the 5.9 nm core to 0.14 of $s_0$. The model therefore does not decide whether the reaction or the diffusion is the retarded step in a real wire; both are kinetic effects that leave the affinity largely intact. Pressure also lowers the solubility of oxygen in the oxide, which the model omits unless it is counted in $V_k$. At the mean pressure of 1.6 GPa beside the core, a partial volume of 0.01 nm$^3$ per dissolved O$_2$ would cut the solubility to about a third. This could slow growth appreciably, again without exhausting the affinity. With a shear modulus of 30 GPa, the elastic shear strain at the interface is about 0.05. At the shear rate $2(\gamma-1)s/a$ it builds up while the core shrinks by $0.048\,a/2.5\approx0.1$ nm. At the outer surface the strain is about 0.03 and the shear rate is lower by $(a/b)^2$, so the corresponding shrinkage is $0.03\,b^2/(2.5\,a)\approx1$ nm. Neglecting elasticity can therefore blur the stress history over 0.1 to 1 nm of core shrinkage. The outer surface carries a hoop tension of 1.8 GPa. If the oxide cracks, the stress calculation fails.

None of the energies sized here rescues the balance argument. Elastic energy in new oxide is about 0.02 eV per SiO$_2$. An interfacial energy of 1 J/m$^2$ is released as the core interface shrinks; it supplies $(1\ \text{J/m}^2)\,\Omega_{\rm s}/a\approx0.02$ eV per Si atom at 30 h, which slightly favours oxidation. Lowering the oxygen pressure to 0.001 bar costs 0.65 eV, more than the stress does, and with the stress held fixed it still leaves 5.9 eV.

The manuscript's reasoning could hold for another reaction. With the same $\Delta\Omega$, an affinity of only 0.47 eV would be balanced at 3 GPa in the linear estimate. The test is the ratio $A_0/\Delta\Omega$, not the presence of a large stress.

**Requested revision.** The authors should replace "the stress has cancelled the reaction free energy" by "the forward rate of oxidation has fallen, plausibly because of the stress", and call the final radius an apparent limit for the stated temperature and time. They should not extract a stress from that radius by setting $A=0$. If they wish to infer a stress, they need a kinetic law, and its activation volumes must be justified separately. The numerical output below lists the main values used in this comment.

## Table of computed values

```
INPUTS (rough)
temperature: 1100 K
thermal energy kT: 0.0948 eV
affinity A0 per SiO2: 7.0 eV
volume per Si: 0.020 nm^3
volume per SiO2: 0.045 nm^3
initial radius: 15.0 nm
planar linear constant: 5.0 nm/h
planar parabolic constant: 2000 nm^2/h
length D/k: 200 nm
reaction activation volume: 0.015 nm^3
low-stress viscosity: 1.0e+16 Pa s
shear-thinning stress: 0.2 GPa
THERMODYNAMIC SCALE
linear stopping pressure: 44.9 GPa
lower bound A0/V_SiO2: 24.9 GPa
with compressibility: 71.2 GPa
same, Si shrinks 20% at 11 GPa: 59.0 GPa
width kT/dV of thermodynamic brake: 0.61 GPa
pressure for 100x slower reaction: 4.66 GPa
1 GPa: work P dV: 0.156 eV
1 GPa: forward rate factor: 0.372 (ratio)
3 GPa: work P dV: 0.468 eV
3 GPa: forward rate factor: 0.052 (ratio)
WIRE
initial core shrinkage rate: 2.222 nm/h
core radius at 1 h: 13.502 nm
core radius at 3 h: 11.911 nm
core radius at 10 h: 9.186 nm
core radius at 30 h: 5.866 nm
core radius at 31 h: 5.759 nm
time to 30 h radius if Vk=0: 4.22 h
STATE AT 30 h
outer radius: 21.52 nm
interface normal pressure: 3.05 GPa
interface shear stress: 1.43 GPa
core shrinkage rate: 0.1092 nm/h
rate / initial rate: 0.0491 (ratio)
viscous work per SiO2: 0.476 eV
affinity left: 6.52 eV
reverse/forward rate: 1.3e-30 (ratio)
equilibrium O2 pressure, P=0: 8.5e-33 bar
equilibrium O2 pressure, 30 h: 1.3e-30 bar
NEGLECTED EFFECTS
trial diffusion activation volume: 0.060 nm^3
core at 30 h with it: 5.912 nm
elastic energy per new SiO2: 0.019 eV
elastic shear strain: 0.048 (ratio)
capillary pressure at 1 J/m^2: 0.170 GPa
outer hoop tension: 1.83 GPa
affinity loss at 0.001 bar O2: 0.655 eV
```
